\section*{Focus and dose from lines on two step heights}

\textbf{Lecturer:} Identical resist lines are exposed on two substrate levels that lie 100 nm apart. Measure height upward from the plane midway between the levels. The upper level is then at $+d$ and the lower at $-d$, with $d=50$ nm. Let $f$ be the height of the focus setting, defined so that a line is in best focus when $f$ equals the height of its level. Let $e$ be the relative dose error, positive for overdose. The model for the upper width $w_1$ and the lower width $w_2$ is
\begin{equation}
w_1=C+ae+b(f-d)^2,\qquad w_2=C+ae+b(f+d)^2 ,
\label{eq:model}
\end{equation}
with the same $C$, $a$ and $b$ on both levels.

Here is the question. Change one condition at a time: the dose, the side of focus, the step height, the step height without telling the recipe, and finally the equality of the two dose slopes. In each case, which way do the widths and the readings of $f$ and $e$ move, and by how much?

\textbf{Student:} I object before we start. Both widths move with dose, and a parabola gives the same width on either side of its centre. How can a signed focus come out?

\textbf{Lecturer:} The two parabolas have their centres displaced in opposite directions. Subtract the widths:
\begin{equation}
w_2-w_1=b\left[(f+d)^2-(f-d)^2\right]=4bdf .
\end{equation}
The terms $C$, $ae$, $bf^2$ and $bd^2$ cancel, and what remains is odd in $f$. For $b\neq0$ and $d>0$,
\begin{equation}
f=\frac{w_2-w_1}{4bd}.
\label{eq:f}
\end{equation}
The mean width is $C+ae+b(f^2+d^2)$, so for $a\neq0$
\begin{equation}
e=\frac1a\left[\frac{w_1+w_2}{2}-C-b\,(f^2+d^2)\right].
\label{eq:e}
\end{equation}
Focus is read first, and dose follows from it.

\textbf{Student:} The widths carry noise, though.

\textbf{Lecturer:} Let the two width errors $\delta_1$ and $\delta_2$ be independent, with zero mean and standard deviation $u$, and let $C$, $a$, $b$ and $d$ be known. The difference has variance $2u^2$, hence
\begin{equation}
\sigma_f=\frac{\sqrt2\,u}{4|b|d}.
\label{eq:sf}
\end{equation}
For the dose, expand Eq.~(\ref{eq:e}) to first order in the errors, with $\delta f=(\delta_2-\delta_1)/(4bd)$:
\begin{equation}
\delta e=\frac1a\left[\frac{\delta_1+\delta_2}{2}-2bf\,\delta f\right]
=\frac{1}{2a}\left[\delta_1\left(1+\frac fd\right)+\delta_2\left(1-\frac fd\right)\right].
\end{equation}
Adding the variances of the two independent terms gives
\begin{equation}
\sigma_e=\frac{u}{\sqrt2\,|a|}\sqrt{1+\frac{f^2}{d^2}} .
\label{eq:se}
\end{equation}

\textbf{Student:} Give me a starting point with numbers.

\textbf{Lecturer:} Take a model resist with assumed parameters: $C=40$ nm, $a=-50$ nm per unit of relative dose, $b=-0.001$ nm$^{-1}$ and $u=0.3$ nm. Negative $a$ means that overdose narrows a line, and negative $b$ means that defocus narrows it. Set $f=20$ nm and $e=1$\,\%. Equation~(\ref{eq:model}) gives $w_1=38.60$ nm and $w_2=34.60$ nm. Their difference is $w_2-w_1=-4.00$ nm, and Eqs.~(\ref{eq:f}) and~(\ref{eq:e}) return the focus and dose we put in. The uncertainties are $\sigma_f=2.12$ nm and $\sigma_e=0.457$\,\%.

\subsection*{Change 1: more dose}

\textbf{Lecturer:} Raise the dose error to 3\,\% and leave the focus alone. Reason first.

\textbf{Student:} Both lines become narrower, because $a$ is negative. They have the same slope, so they lose the same width. The difference stays put, and so does the focus reading. The mean falls, and the dose reading takes up the whole fall.

\textbf{Lecturer:} Now the size. Each width changes by $a\,\Delta e=-1.00$ nm. The difference is still -4.00 nm, the focus reading is still 20.00 nm, and the dose reading becomes 3.00\,\%.

\subsection*{Change 2: focus on the other side}

\textbf{Lecturer:} Return to the starting point and move the focus setting to $f=-20$ nm.

\textbf{Student:} The focus setting is now nearer the lower level than the upper one. The upper line is the more defocused of the two, so it becomes the narrower one. The mean contains $f^2$, so it should not notice.

\textbf{Lecturer:} Replacing $f$ by $-f$ in Eq.~(\ref{eq:model}) exchanges $w_1$ and $w_2$. The difference goes from -4.00 nm to 4.00 nm, while the mean stays at 36.60 nm. The focus reading reverses sign and the dose reading does not move.

\textbf{Student:} Then the sign of the focus reading depends on my knowing the sign of $b$.

\textbf{Lecturer:} Yes. Equation~(\ref{eq:f}) divides by $b$, so a recipe with the wrong sign of $b$ would report the focus on the wrong side.

\subsection*{Change 3: a taller step, known to the recipe}

\textbf{Lecturer:} Make the levels 150 nm apart. Keep the focus setting 20 nm above the new midway plane, keep the same parabola, and put the new $d$ into the recipe.

\textbf{Student:} The difference is proportional to $d$, so the same focus error produces a larger signal against the same noise. The focus uncertainty must fall. But I expect a price. With $f$ between the levels, both lines now sit farther out on the parabola, where each width is more sensitive to focus. Does that spoil the dose reading?

\textbf{Lecturer:} Look at the mean, since that is where the dose is read. Its slope with focus is $2bf$, which does not contain $d$. The two steeper slopes have opposite signs for $|f|<d$, and their $d$ terms cancel in the mean. Meanwhile $\sigma_f$ is smaller, so less focus noise passes into the dose.

\textbf{Student:} So both uncertainties fall, but not in the same proportion?

\textbf{Lecturer:} Correct. The difference grows by a factor of $3/2$, to -6.00 nm. By Eq.~(\ref{eq:sf}), $\sigma_f$ falls by a factor of $2/3$, from 2.12 nm to 1.41 nm. By Eq.~(\ref{eq:se}), $\sigma_e$ goes from 0.457\,\% to 0.439\,\%. As $d$ grows within the model, $\sigma_f$ tends to zero, but $\sigma_e$ tends to $u/(\sqrt2|a|)=0.424$\,\%. That limit is the noise of the mean width divided by the dose slope, and a taller step cannot remove it.

\subsection*{Change 4: a taller step, unknown to the recipe}

\textbf{Student:} Suppose the step grows to 110 nm and nobody updates the recipe. I would say the focus reading is too large in magnitude, because the larger difference is divided by the old $d$. The dose reading should survive, since dose cancels from the focus anyway.

\textbf{Lecturer:} The first prediction holds. The second uses the cancellation in the wrong direction: dose drops out of the focus reading, but focus and step height remain in the dose reading. Let the true half-height be $d'$, with $f$ measured from the true midway plane. The recipe reports
\begin{equation}
f_{\rm read}=\frac{4bd'f}{4bd}=f\,\frac{d'}{d}.
\end{equation}
Insert this and the true mean width into Eq.~(\ref{eq:e}):
\begin{equation}
e_{\rm read}-e=\frac ba\left[f^2+d'^2-\frac{f^2d'^2}{d^2}-d^2\right]
=\frac ba\,(d'^2-d^2)\left(1-\frac{f^2}{d^2}\right).
\label{eq:stale}
\end{equation}

\textbf{Student:} Let me read the sign. The taller step defocuses the pair more, and the mean width drops. The recipe does not know why, so it blames overdose. But it also overstates $f^2$, which explains part of the drop.

\textbf{Lecturer:} That is the last bracket. Here $b/a$ is positive, $d'>d$ and $|f|<d$, so the false dose is positive. The focus reading rises from 20 nm to 22.00 nm, and the dose reading from 1\,\% to 1.88\,\%. At $|f|=d$ the two effects on the dose cancel, and beyond it the false dose changes sign.

\subsection*{Change 5: unequal dose slopes}

\textbf{Student:} Back to the original step. You gave both levels the same $a$. If I take that away, is focus still independent of dose?

\textbf{Lecturer:} No. Let the lower line have slope $a+\eta$, while the recipe keeps $a$ for both. The difference gains $\eta e$, so
\begin{equation}
f_{\rm read}=f+\frac{\eta e}{4bd}.
\label{eq:eta}
\end{equation}
Take an assumed $\eta=-5$ nm. What is the sign for overdose?

\textbf{Student:} The lower line loses extra width. Raising the focus setting also narrows the lower line relative to the upper one. The recipe therefore reports a focus that is too high.

\textbf{Lecturer:} At $e=1$\,\% the shift is 0.250 nm, and at 3\,\% it is 0.750 nm. Dose independence rests on equal dose slopes. The table collects the widths and readings, with every change made from the starting point.

\begin{center}
\begin{tabular}{lcccc}
\hline
Condition & $w_1$ (nm) & $w_2$ (nm) & $f$ read (nm) & $e$ read (\%)\\
\hline
Starting point & 38.600 & 34.600 & 20.00 & 1.00\\
More dose & 37.600 & 33.600 & 20.00 & 3.00\\
Focus reversed & 34.600 & 38.600 & $-20.00$ & 1.00\\
Taller step, known & 36.475 & 30.475 & 20.00 & 1.00\\
Taller step, unknown & 38.275 & 33.875 & 22.00 & 1.88\\
Unequal slopes & 38.600 & 34.550 & 20.25 & 1.03\\
\hline
\end{tabular}
\end{center}